\section*{Mismatch error of a Thompson-Lampard calculable capacitor}

\section{Problem}

Four long conductors, numbered in order around a closed wall, enclose an evacuated cylinder. The cross-section is the same at every point along the axis and has no holes, but its shape is otherwise arbitrary. The metal surfaces are bare. Neighbouring conductors are separated by gaps that are either infinitely narrow or so deep that whatever lies beyond them has no influence inside the cylinder.

To measure a cross-capacitance, one conductor is held at unit potential and the other three at zero. The charge induced on the \emph{opposite} conductor, per unit length and with its sign reversed, is the cross-capacitance. There are two such pairs, with values $C_1$ and $C_2$, both positive. Define
\begin{equation}
M=\frac{C_1+C_2}{2},\qquad D=C_1-C_2,\qquad C_0=\frac{\varepsilon_0\ln 2}{\pi}.
\end{equation}

(a) Prove the Thompson-Lampard theorem,
\begin{equation}
e^{-\pi C_1/\varepsilon_0}+e^{-\pi C_2/\varepsilon_0}=1 .
\label{TL}
\end{equation}

(b) Equal cross-capacitances must both equal $C_0$, since each exponential is then $1/2$. Show that for slightly unequal ones
\begin{equation}
\frac{M}{C_0}-1\simeq\frac{\ln 2}{8}\left(\frac{D}{C_0}\right)^2 ,
\label{claim}
\end{equation}
and find the sign and size of the next term.

(c) Evaluate the error made by setting $M=C_0$ when $D/M=1\%$. Here one percent is the full difference between the two values, not the deviation of each from the mean.

(d) Apply the result to a box about 20 mm across, and compare the error with the effects that the ideal model leaves out.

\section{Estimate by scaling}

Equation (\ref{TL}) does not change when $C_1$ and $C_2$ are exchanged. The exchange reverses $D$ and leaves $M$ alone, so $M$ is an even function of $D$. The relation is smooth, so the expansion of $M$ about $D=0$ has no linear term and starts with $D^2$.

The theorem contains a single capacitance scale, $\varepsilon_0/\pi=C_0/\ln2$. Each capacitance lies $D/2$ from the mean, so on dimensional grounds
\begin{equation}
M-C_0\sim\frac{(D/2)^2}{\varepsilon_0/\pi}
=\frac{\ln2}{4}\,\frac{D^2}{C_0}.
\end{equation}
For a one-percent difference this is a fractional shift of about $0.17\times10^{-4}$, or 17 parts per million (ppm). Scaling fixes neither the numerical factor nor the sign.

\section{Exact solution}

\subsection{Reduction to a half-plane}

Far from the ends the potential $\phi$ obeys the two-dimensional Laplace equation. A conformal map of the cross-section keeps $\phi$ harmonic and keeps its values on the electrodes. If the map stretches lengths locally by a factor $\lambda$, the normal derivative of $\phi$ is divided by $\lambda$ and the element of wall length is multiplied by $\lambda$. The induced charge $\varepsilon_0\int(\partial\phi/\partial n)\,ds$ is therefore unchanged, and so are the capacitances per unit length.

By the Riemann mapping theorem a section without holes can be mapped onto the upper half-plane $y>0$, with its wall going to the real axis in the same order. We choose the map so that some point of the fourth electrode goes to infinity. The electrodes are then the intervals $(a,b)$, $(b,c)$, $(c,d)$ and the rest of the axis, with $a<b<c<d$. A gap of unlimited depth is a channel whose far end maps to a single point of the axis, so it too is covered.

\subsection{The two cross-capacitances}

Put $(a,b)$ at unit potential. The solution is
\begin{equation}
\phi(x,y)=\frac1\pi\left[\arctan\frac{x-a}{y}-\arctan\frac{x-b}{y}\right].
\end{equation}
It is harmonic, because each arctangent is a constant minus the polar angle about an electrode edge, and that angle is the imaginary part of a complex logarithm. As $y\to0^+$ with $a<x<b$, the bracket tends to $\pi/2+\pi/2=\pi$, so $\phi\to1$. Elsewhere on the axis the two terms cancel.

For $x>b$ and small $y$ we use $\arctan u=\pi/2-1/u+\dots$ for large positive $u$:
\begin{equation}
\phi\simeq\frac{y}{\pi}\left[\frac1{x-b}-\frac1{x-a}\right].
\end{equation}
The metal lies below the axis, so its surface charge density is $\varepsilon_0E_y=-\varepsilon_0\,\partial\phi/\partial y$. This is negative, as expected for charge induced on a grounded conductor. Reversing the sign and integrating over the opposite electrode $(c,d)$ gives
\begin{align}
C_1&=\frac{\varepsilon_0}{\pi}\int_c^d\left[\frac1{x-b}-\frac1{x-a}\right]dx
=\frac{\varepsilon_0}{\pi}\left[\ln\frac{x-b}{x-a}\right]_c^d\nonumber\\
&=\frac{\varepsilon_0}{\pi}\ln\frac{(d-b)(c-a)}{(d-a)(c-b)} .
\end{align}

For the other pair put $(b,c)$ at unit potential. The same steps, with $a,b$ replaced by $b,c$, give the integrand $1/(x-c)-1/(x-b)$ for $x>c$. For $x<b$ the expansion is $\arctan u=-\pi/2-1/u+\dots$; the constants cancel again and the integrand is the same. The opposite electrode has two parts:
\begin{align}
C_2&=\frac{\varepsilon_0}{\pi}\left\{
\left[\ln\frac{x-c}{x-b}\right]_d^{\infty}
+\left[\ln\frac{x-c}{x-b}\right]_{-\infty}^{a}\right\}\nonumber\\
&=\frac{\varepsilon_0}{\pi}\left\{\ln\frac{d-b}{d-c}+\ln\frac{c-a}{b-a}\right\}
=\frac{\varepsilon_0}{\pi}\ln\frac{(d-b)(c-a)}{(d-c)(b-a)} .
\end{align}
The logarithms vanish at both infinities because their arguments tend to 1.

\subsection{The theorem}

Exponentiating,
\begin{equation}
e^{-\pi C_1/\varepsilon_0}+e^{-\pi C_2/\varepsilon_0}
=\frac{(c-b)(d-a)+(b-a)(d-c)}{(c-a)(d-b)} .
\end{equation}
The numerator is
\begin{align}
&(cd-ac-bd+ab)+(bd-bc-ad+ac)\nonumber\\
&\qquad=cd+ab-bc-ad=(c-a)(d-b),
\end{align}
so the sum is 1, which proves (\ref{TL}). For edges at $0,\,1,\,1.7,\,3.2$, numerical integration of the field near the wall gives $C_1=1.4447$ and $C_2=2.5749$ pF/m. These are far from equal, yet their exponentials add up to 1.0000000.

\subsection{The mean at a given difference}

Insert $C_1=M+D/2$ and $C_2=M-D/2$ in (\ref{TL}) and take out the common factor:
\begin{equation}
e^{-\pi M/\varepsilon_0}\left[e^{-\pi D/2\varepsilon_0}+e^{\pi D/2\varepsilon_0}\right]
=2e^{-\pi M/\varepsilon_0}\cosh\frac{\pi D}{2\varepsilon_0}=1 .
\end{equation}
Take the logarithm, solve for $M$, and divide by $C_0$, using $\pi/\varepsilon_0=\ln2/C_0$:
\begin{equation}
\frac{M}{C_0}=1+\frac{\ln\cosh X}{\ln2},\qquad
X=\frac{\ln2}{2}\,\delta,\qquad \delta=\frac{D}{C_0}.
\label{exact}
\end{equation}
This holds for any mismatch.

For small $X$, $\cosh X=1+X^2/2+X^4/24+\dots$. With $\ln(1+u)=u-u^2/2+\dots$,
\begin{equation}
\ln\cosh X=\frac{X^2}{2}+\frac{X^4}{24}-\frac12\left(\frac{X^2}{2}\right)^2+\dots
=\frac{X^2}{2}-\frac{X^4}{12}+\dots
\end{equation}
Since $X^2=(\ln2)^2\delta^2/4$ and $X^4=(\ln2)^4\delta^4/16$, division by $\ln2$ gives
\begin{equation}
\frac{M}{C_0}-1=\frac{\ln2}{8}\,\delta^2-\frac{(\ln2)^3}{192}\,\delta^4+\dots
\label{series}
\end{equation}
The first term is (\ref{claim}). The coefficients are 0.086643 and $-0.001735$.

\subsection{Sign, bound and the opposite limit}

The derivative of $\ln\cosh X$ is $\tanh X$, and $0\le\tanh X\le X$ for $X\ge0$. Integrating from zero gives $0\le\ln\cosh X\le X^2/2$, and both sides are even in $X$. Hence
\begin{equation}
0\le\frac{M}{C_0}-1\le\frac{\ln2}{8}\left(\frac{D}{C_0}\right)^2 .
\end{equation}
The mean is never below $C_0$. The reason is the convexity of the exponential: the average of the two exponentials in (\ref{TL}) is $1/2$, and it cannot be smaller than the exponential at the average capacitance, so $e^{-\pi M/\varepsilon_0}\le1/2$.

In the opposite limit, $X\gg1$, we have $\ln\cosh X\simeq X-\ln2$, and (\ref{exact}) becomes $M\simeq D/2$. Then $C_2=M-D/2$ is negligible beside $C_1$. One pair of electrodes faces each other closely and screens the other pair. The error now grows linearly with $D$, and the quadratic law has failed.

\subsection{Dividing by the mean}

The difference can also be expressed as a fraction of the measured mean. Let $\eta=D/M$ and $k=\ln2/8$. Then $\delta=\eta M/C_0\simeq\eta(1+k\eta^2)$, so $\delta^2\simeq\eta^2+2k\eta^4$, and (\ref{series}) becomes
\begin{equation}
\frac{M}{C_0}-1=k\,\eta^2+\left[2k^2-\frac{(\ln2)^3}{192}\right]\eta^4+\dots
\label{eta}
\end{equation}
The bracket is $+0.013280$. The leading term is unaffected by the choice of denominator, but the next term changes sign. With $D/M$ the quadratic formula therefore slightly underestimates a small shift, and the upper bound above applies to $D/C_0$ alone.

\subsection{One percent}

For $\eta=0.01$,
\begin{equation}
\frac{M}{C_0}-1\simeq0.086643\times10^{-4}=8.664\times10^{-6},
\end{equation}
or 8.66 ppm of $C_0$. The fourth-order term adds $0.01328\times10^{-8}$, about $0.0001$ ppm. If instead the two capacitances lay 1\% above and 1\% below their mean, then $\eta=0.02$ and the error would be four times larger, 34.7 ppm.

\section{A box with one-percent mismatch}

\subsection{Capacitances without the theorem}

Take a rectangular box $0<x<w$, $0<y<s$, $0<z<L$. The wall $y=s$ is at unit potential, and all the others, including the end plates, are grounded. On the driven wall the constant 1 has the double sine series $\sum16/(\pi^2mn)\,\sin(m\pi x/w)\sin(n\pi z/L)$ over odd $m,n$. Laplace's equation continues each term into the box with the factor $\sinh(\gamma y)/\sinh(\gamma s)$, where $\gamma=\pi\sqrt{m^2/w^2+n^2/L^2}$. The derivative at $y=0$ supplies $\gamma/\sinh(\gamma s)$, and the integrals of the two sines over the opposite wall are $2w/(m\pi)$ and $2L/(n\pi)$. The total cross-capacitance is
\begin{equation}
T(L)=\varepsilon_0\sum_{m,n\ \mathrm{odd}}
\frac{64\,wL\,\gamma}{\pi^4m^2n^2\sinh(\gamma s)} .
\label{box3d}
\end{equation}
For an infinitely long box the $z$ dependence drops out. The wall series is $\sum 4/(\pi m)\,\sin(m\pi x/w)$, with $\gamma=m\pi/w$, and the capacitance per unit length is
\begin{equation}
C_1=\varepsilon_0\sum_{m\ \mathrm{odd}}\frac{8}{\pi m\sinh(m\pi s/w)} .
\label{box2d}
\end{equation}
Exchanging $s$ and $w$ gives $C_2$. For 21 shapes with $s/w$ from 0.6 to 1.6, these sums satisfy (\ref{TL}) to within $2.2\times10^{-16}$.

\subsection{Numbers}

With $w=20.000$ mm, equation (\ref{box2d}) gives a one-percent mismatch at $s=19.9684$ mm. A departure of about 32 $\mu$m from a square is enough. The capacitances are
\begin{equation}
C_1=1.963334,\quad C_2=1.943798,\quad M=1.953566\ \mathrm{pF/m},
\end{equation}
against $C_0=1.953549$ pF/m. Each capacitance is off by about half a percent, while the mean is high by 8.6645 ppm. The exact relation gives the same value, and the quadratic formula gives 8.6643 ppm.

A real capacitor has ends. With grounded plates 100 mm apart, $T/L$ for the first pair is 14.5\% below $C_1$, because the plates collect part of the flux. The remedy is to move a plate and subtract two readings. The disturbance due to one end vanishes on the side walls, so it is a sum of products of sines in $x$ and $y$. The slowest of these decays along the axis as $\exp(-\pi z\sqrt{1/w^2+1/s^2})$, with an exponent of about 22 at 100 mm. Each end thus removes a nearly constant charge, which cancels in the difference. For plates at 100 and 200 mm, (\ref{box3d}) leaves an end effect of $-1.5\times10^{-4}$ ppm on $C_1$, and the mean is high by 8.6643 ppm.

For this 100 mm step the ideal capacitance change is 0.195355 pF. The two pairs differ by 1.954 fF, and their mean exceeds the ideal value by 1.69 aF.

\subsection{When equal totals hide an error}

Suppose the mismatch varies slowly along the axis as $\eta=m\,t$, with $t$ running evenly from $-1$ to $1$ and $m$ now denoting the largest mismatch. To leading order the local differences cancel in the totals, but the local shifts are all positive and add. Since the average of $t^2$ is $1/3$,
\begin{equation}
\left\langle\frac{M}{C_0}-1\right\rangle\simeq\frac{\ln2}{8}\,\frac{m^2}{3}
=\frac{\ln2}{24}\,m^2 .
\end{equation}
For $m=1\%$ this is 2.888 ppm, and averaging the box series (\ref{box2d}) over such a taper gives the same figure. Equal totals therefore do not prove that the mismatch error is absent.

This average treats each slice as part of a uniform cylinder. Reversing the axis reverses the wall slope without changing the capacitance, so the leading correction should scale as the slope squared. For a taper over 100 mm that is 0.40 ppm, times a factor not computed here.

Both figures leave out the end plates. The capacitance per unit length does not depend on the size of the section, so the charge removed by an end plate is proportional to that size. If the size differs between the two plate positions, this charge no longer cancels in the subtraction. In the box above each plate removes the equivalent of about 7 mm of length, half of 14.5\% of 100 mm. A change of size by 0.1\% then alters the 100 mm step by about 7 $\mu$m, or some 70 ppm. A taper that changes the size of the section can therefore do more harm through the ends than through the local mismatch.

\subsection{Effects left out, and real instruments}

\textbf{Gas.} A uniform gas multiplies both capacitances by its relative permittivity. Air at 1 atm and room temperature adds roughly 540 ppm, some sixty times the mismatch error. At fixed temperature the excess is proportional to pressure, so it equals the mismatch error at about $760\times8.66/540\approx12$ Torr.

\textbf{Gaps.} Between two grounded faces a distance $g$ apart, the slowest-decaying potential is $\sin(\pi x/g)\,e^{-\pi y/g}$. Over two gap widths this predicts a factor 0.001867; a finite-difference solution gives 0.001875. For gaps 1 mm wide and 5 mm deep, the leakage scale $e^{-5\pi}$ is 0.15 ppm. The effect on the capacitance carries a further factor, which is small when the gap is narrow compared with the section, because little of the field reaches the mouth of the gap. The figure is therefore an upper scale for narrow gaps, not an estimate of the error.

One form of calculable capacitor has four parallel round bars in vacuum and a movable guard electrode, with capacitance changes of some tenths of a picofarad. The box has the same scale of capacitance but flat walls, a difference that the theorem allows. A one-percent mismatch is large for a precision instrument. Real bars are also not perfectly straight and parallel, which breaks the assumption of a uniform section. For the taper above, the local mismatch alone moves the mean by about 3 ppm, and end charges that fail to cancel can add a larger error.

\section{Comparison of estimate and solution}

Scaling gave the quadratic law and 17 ppm; the solution gives 8.66 ppm. The missing factor is the $1/2$ in $\ln\cosh X\simeq X^2/2$, which comes from the second-order Taylor term of the exponentials. The solution also supplies the sign, which symmetry cannot: the mean is too high.

The range of the quadratic law, written with $D/M$, can be read from the following values of $M/C_0-1$ in ppm.
\begin{center}
\begin{tabular}{rrr}
$D/M$ & exact & quadratic\\
0.1\% & 0.0866 & 0.0866\\
1\% & 8.6645 & 8.6643\\
5\% & 216.69 & 216.61\\
10\% & 867.76 & 866.43
\end{tabular}
\end{center}
At 10\% the formula is low by 1.33 ppm of $C_0$, which is 0.15\% of the shift itself and agrees with the fourth-order term $0.01328\times10^{-4}$.

If both capacitances are measured, the shift can be subtracted instead of tolerated. Because it is quadratic, a small relative uncertainty in $D$ doubles in the correction: knowing a one-percent mismatch to a tenth of its value leaves about 1.7 ppm. For a uniform section, reducing the mismatch to 0.1\% brings the mismatch error below 0.1 ppm even without a correction. In the box at fixed width, that means bringing the plate separation within about 3 $\mu$m of the width. The numerical output below lists the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
eps0 = 8.854188 pF/m
C0 = eps0 ln2/pi = 1.953549 pF/m
coefficient ln2/8 = 0.086643
4th-order coefficient, D/C0 = -0.001735
4th-order coefficient, D/M = 0.013280
half-plane edges a,b,c,d = 0.0, 1.0, 1.7, 3.2
half-plane C1, C2 = 1.4447, 2.5749 pF/m
half-plane sum of exponentials = 1.0000000
boxes: largest |sum - 1| = 2.2e-16
box width = 20.000 mm
box separation for 1 % mismatch = 19.9684 mm
width minus separation = 31.65 um
C1 = 1.963334 pF/m
C2 = 1.943798 pF/m
mean M = 1.953566 pF/m
mismatch D/M = 1.0000 %
error, quadratic formula = 8.66434 ppm
error, exact relation = 8.66447 ppm
error, box series = 8.66447 ppm
error, 3D two-length measurement = 8.6643 ppm
D/M = 0.1 %: exact 0.0866 ppm, quadratic 0.0866 ppm
D/M = 2.0 %: exact 34.6595 ppm, quadratic 34.6574 ppm
D/M = 5.0 %: exact 216.6915 ppm, quadratic 216.6085 ppm
D/M = 10.0 %: exact 867.7644 ppm, quadratic 866.4340 ppm
end-plate positions = 100, 200 mm
C0 times length step = 0.195355 pF
D times length step = 1.9536 fF
excess of mean times step = 1.6926 aF
end effect on C1, one length only = -14.457 %
end effect left after subtraction = -1.5e-04 ppm
3D series, shift on doubling terms = 0.0e+00
taper -1 % to +1 %: error = 2.8882 ppm
taper formula (ln2/24) m^2 = 2.8881 ppm
taper: squared wall slope = 0.40 ppm
gap decay over 2 widths: grid 0.001875, law 0.001867
gap width, depth = 1, 5 mm
gap leakage scale = 0.151 ppm
air at 1 atm (rough input) = 540 ppm
air pressure equal to 1 % error = 12 Torr
\end{verbatim}
